Adatom current from a non-incorporating side facet to the ridge top, part 1

(Sections cited here and not found follow in the second part.)

## First half: from a loss-free facet to the tanh law

**The situation**

A semiconductor wafer is covered with a mask, and a long stripe is opened in it. Crystal grows in the opening and not on the mask, so a ridge rises with a top surface and two side facets. Suppose that the side facets are smooth and offer arriving atoms no lasting place in the crystal, while the top accepts them readily. The top then grows faster than its own direct supply allows, because atoms that land on the sides wander up and over the edge. How many atoms does a side facet of given length deliver?

Let x be the distance along the facet, measured from the mask at x = 0 to the top edge at x = s. The ridge is uniform along its length, so one coordinate is enough. An adatom is an atom that sits on the surface and can still move or leave. Let n(x) be the number of adatoms per unit facet area, and let F be the number arriving per unit facet area and unit time. The area here is that of the facet itself. If the supply is a directed beam, F is the beam flux times the cosine of the angle between the outward facet normal and the direction to the source, and it is zero on a facet that faces away from the beam. The quantity sought is J, the number of adatoms that cross the top edge per unit edge length and unit time. It belongs to one facet; a ridge with two equal and equally supplied facets receives 2J.

**Stage 1: no losses**

Start with adatoms that neither desorb nor enter the facet. They diffuse with coefficient D, so the current in the direction of increasing x, per unit edge length, is

j(x) = −D n′(x),

where the prime means d/dx. In steady state, the current leaving a strip of width dx exceeds the current entering it by the arrivals F dx. Hence j′ = F, or

D n″ + F = 0.

Two boundary conditions are needed. The mask reflects adatoms, so no current crosses x = 0 and n′(0) = 0. The top edge absorbs every adatom that reaches it, which in the diffusion description means n(s) = 0. Integrating once from the mask gives n′ = −F x/D. Integrating again and using n(s) = 0 gives

n(x) = F (s² − x²)/(2D).

The edge current is

J = −D n′(s) = F s.

This is the expected count: whatever lands must leave, and the edge is the one exit. D has dropped out of the current. Slow diffusion raises the density until the same current flows.

The result cannot hold for a facet of any length. The density at the foot, F s²/(2D), grows as the square of the length, and so does the time that an adatom needs to get out. On a long enough facet some other fate must intervene. Here that fate is desorption. "Non-incorporating" therefore does not mean "loss-free", and the difference between the two fixes the form of the answer.

**Stage 2: desorption**

Let each adatom have the same probability per unit time, 1/τ, of leaving for the gas. The mean lifetime against desorption is then τ. A strip of width dx loses n dx/τ per unit time and edge length, so j′ = F − n/τ, or

D n″ − n/τ + F = 0.   (1)

This equation is linear in n. In this form it requires adatoms dilute enough that arrivals find empty sites. If adatoms only exclude one another from a site, blocked hops cancel out of the mean current, and blocked arrivals replace F by F(1 − θ), with θ the occupied fraction of sites, which is still linear in n. The equation also requires that adatoms do not gather into stable islands. The second half returns to that requirement.

Define the diffusion length

λ = √(Dτ).

Its meaning follows from a random walk on an unbounded facet. After a time t the mean square displacement along x is 2Dt. Averaged over the exponential distribution of lifetimes, this becomes

∫₀^∞ 2Dt e^(−t/τ) dt/τ = 2Dτ = 2λ².

Thus λ is the root-mean-square displacement along x before desorption, divided by √2. With isotropic diffusion, the root-mean-square displacement in the plane of the facet is 2λ.

A constant density Fτ satisfies (1), since arrival and desorption then cancel. Write n = Fτ + m. Substitution leaves D m″ − m/τ = 0, or m″ = m/λ². The general solution is a combination of cosh(x/λ) and sinh(x/λ). At the mask, the slope of cosh(x/λ) vanishes and that of sinh(x/λ) does not, so reflection removes the sinh term:

n(x) = Fτ + B cosh(x/λ).

With S = s/λ, the condition n(s) = 0 gives B = −Fτ/cosh S. Therefore

n(x) = Fτ [1 − cosh(x/λ)/cosh S].   (2)

Differentiation gives n′(x) = −(Fτ/λ) sinh(x/λ)/cosh S. The current at the edge is

J = −D n′(s) = (F Dτ/λ) tanh S.

The two minus signs cancel: density falls towards the edge, so adatoms flow towards it. Since Dτ = λ²,

J = F λ tanh(s/λ).   (3)

The units agree. F is a number per area and time, λ is a length, and J is a number per length and time.

**Tests on balance and limits**

Integrating (2) over the facet gives the total desorption per unit edge length:

∫₀^s n dx/τ = F [s − λ sinh S/cosh S] = F s − J.

Arrivals therefore equal desorption plus edge current.

For a short facet, expand sinh S = S + S³/6 and 1/cosh S = 1 − S²/2, up to higher terms. Their product is tanh S = S − S³/3, so

J = F s (1 − S²/3 + …).

The leading term is the loss-free result. The profile also returns to that of stage 1: the bracket in (2) becomes (S² − x²/λ²)/2, and multiplying by Fτ gives F(s² − x²)/(2D). A numerical comparison of the fraction J/(Fs) at S = 0.1 and S = 0.2 found that the error left after the S² term grows by a factor 16, to within 5%. That is the growth expected if the next term is of order S⁴.

For a long facet tanh S tends to 1, and J tends to Fλ. More length no longer helps, because the added facet lies too far from the edge. The fraction of arrivals collected,

J/(Fs) = tanh(S)/S,

falls to one half at S = 1.915.

Equation (1) was also solved numerically with the facet cut into 4000 cells, for S = 0.1, 0.5, 1, 2 and 5. The currents agreed with (3) to within one part in 10⁵. The profiles agreed with (2) to within the same fraction of their largest value.

**Stage 3: arrivals that vary along the facet**

F can depend on x. A plane wall of an isolated ridge is open to the same incoming directions at every height, so it does not shade itself directly. Its foot can still receive less, because neighbouring ridges shade it or because the mask beside it lies in the ridge's shadow and re-emits less precursor. Instead of solving for the density again, ask for the probability p(x) that an adatom landing at x reaches the edge before it desorbs.

In a short time δt the adatom survives with probability 1 − δt/τ. It moves by +δ or −δ with equal chance, where δ² = 2D δt gives the correct diffusion. Its chance of success must be the same before and after the step:

p(x) = (1 − δt/τ) · ½ [p(x + δ) + p(x − δ)].

The half-sum is p + ½δ²p″ = p + D δt p″ to first order in δt. Keeping terms of that order gives

D p″ − p/τ = 0, or λ² p″ = p.

Success is certain at the edge, so p(s) = 1. Reflection at the mask gives p′(0) = 0. The solution is

p(x) = cosh(x/λ)/cosh S.   (4)

Each arrival contributes its own chance of success, hence

J = ∫₀^s F(x) p(x) dx.   (5)

The same formula follows from the density equation, and this second derivation will show what happens when a boundary condition changes. Multiply D n″ − n/τ + F(x) = 0 by p and integrate. Two integrations by parts give

∫₀^s p D n″ dx = D [p n′ − p′ n]₀^s + ∫₀^s D p″ n dx.

The last integral cancels the desorption term, because D p″ = p/τ. At x = s, p = 1 and n = 0, so the bracket contributes D n′(s) = −J. At x = 0 both slopes vanish. What remains is −J + ∫ F p dx = 0, which is (5).

For uniform F, the integral of cosh(x/λ) is λ sinh S, and (5) returns F λ tanh S. For a very long facet, an adatom landing at distance d from the edge succeeds with probability e^(−d/λ). The integral of this over all d is λ. The limit J = Fλ thus does not mean that a strip of width λ is emptied completely. Some adatoms are lost from inside that strip, and an equal number are gained from beyond it.

Equation (4) was tested by placing a point source in the numerical facet at three positions: next to the mask, one third of the way up and three quarters of the way up. For all five values of S above, the fraction reaching the edge agreed with (4) to within one part in 10⁵.

As an application, let the arrival rate rise linearly from F/2 at the foot to F at the edge: F(x) = (F/2)(1 + x/s). Integration by parts gives

∫₀^s x cosh(x/λ) dx = λ s sinh S − λ² (cosh S − 1).

Inserting this in (5) yields

J = F λ tanh S − (F λ²/(2s)) (1 − 1/cosh S).   (6)

For a short facet, 1 − 1/cosh S tends to S²/2, and the subtracted term tends to F s/4. The current is then three quarters of F s, as the mean arrival rate requires.

**A ridge with numbers**

Take a GaAs ridge at 900 K in low-pressure selective epitaxy, with gallium as the limiting species and vertical sidewalls. The parameters are round values, meant to be roughly typical and not fitted to a reactor. Adatoms hop between sites a = 0.40 nm apart, with four possible directions. The attempt rate is ν = 10¹³ per second, for hopping and for desorption alike. The diffusion barrier is E_diff = 0.60 eV and the desorption energy is E_des = 1.90 eV. Let T be the temperature and k_B Boltzmann's constant; then k_B T = 0.07756 eV.

The total hop rate is Γ = ν exp(−E_diff/k_B T). Half of the hops lie along x, so the mean square displacement along x in time t is Γt a²/2. Setting this equal to 2Dt gives D = Γa²/4. Numerically,

D = 1.75 × 10⁸ nm²/s = 1.75 × 10⁻⁶ cm²/s,
τ = exp(E_des/k_B T)/ν = 4.36 ms,
λ = √(1.747 × 10⁸ × 4.360 × 10⁻³) nm = 873 nm.

Direct arrival alone would make the top grow at R₀ = 0.050 nm/s. With 22.18 gallium atoms per nm³ of crystal (four per cubic cell, with the edge rounded to 0.565 nm; an edge of 0.5653 nm gives 22.14, and thermal expansion to 900 K lowers this by about 1%), this needs F = 0.050 × 22.18 = 1.109 atoms per nm² and second. The same F is assumed on the sidewalls.

For s = 1000 nm, S = 1000/872.7 = 1.146 and tanh S = 0.8164. Equation (3) gives

J/F = 872.7 nm × 0.8164 = 712 nm,
J = 790 atoms per nm and second.

The facet delivers 71% of what lands on it. An adatom that lands at the foot still has a chance 1/cosh S = 0.58 of reaching the top.

Let the top have width w and incorporate every atom that reaches it. Per unit ridge length it receives F w directly and 2J from the sides. Dividing by w and by the atomic density gives the mean growth rate

R = R₀ [1 + 2J/(F w)].   (7)

With w = 200 nm, R = 0.050 × (1 + 2 × 712.5/200) = 0.41 nm/s, or about 1.5 µm/h. This is eight times the direct rate. With the same F and w, facets of 100, 300 and 3000 nm give 0.10, 0.19 and 0.49 nm/s. Growth speeds up as the facet lengthens and then levels off, which is the tanh law seen from the top of the ridge.

## Second half: what the boundaries and the neglected processes are worth

**Symbols and results carried over**

The facet runs from the mask at x = 0 to the top edge at x = s. Adatoms of density n arrive at rate F per facet area, diffuse with coefficient D and desorb after a mean time τ. The diffusion length is λ = √(Dτ), and S = s/λ. With a reflecting mask and an absorbing edge, the current per unit edge length is

J₀ = F λ tanh S.

The subscript now marks this ideal value. An adatom landing at x reaches the edge with probability p(x) = cosh(x/λ)/cosh S, and a varying source is weighted by p. In the example the temperature T is 900 K, k_B T = 0.07756 eV, the hop length is a = 0.40 nm, λ = 873 nm, τ = 4.36 ms and F = 1.109 per nm² and second. The direct growth rate is R₀ = 0.050 nm/s and the top is w = 200 nm wide. The effects below are evaluated one at a time for s = 1000 nm, where J₀/F = 712 nm. Their ratios to J₀ do not in general multiply when several effects act together. The shading of stage 8 and the absorbing mask of stage 5 together give 0.53 J₀ against a product of 0.49, and the absorbing mask with the top surface of stage 6 gives 0.52 J₀ against a product of 0.56.

**Stage 4: an edge that holds some adatoms**

Let the density at the edge have a value n_e instead of zero. Write n = n_e + m. Then m vanishes at the edge and obeys

D m″ − m/τ + (F − n_e/τ) = 0.

This is the earlier problem with F replaced by F − n_e/τ, so

J = (F − n_e/τ) λ tanh S.   (8)

The current vanishes at n_e = Fτ, the density at which the facet balances arrival by desorption alone. At a higher edge density, adatoms flow down the facet and J is negative.

The first use of (8) is an edge that is hard to cross. Suppose that the current over it is J = k n_e, where k is an attachment speed. Put n_e = J/k into (8) and collect the terms in J:

J [1 + λ tanh S/(kτ)] = F λ tanh S.

Since λ/τ = D/λ,

J = J₀ / [1 + (D/(kλ)) tanh S].   (9)

Fast attachment returns J₀. For very slow attachment the 1 can be dropped, leaving J = F k λ²/D = kFτ: the facet fills to the density Fτ, and the edge takes what it can.

To estimate k, consider the last row of sites before the edge. It holds n_e a adatoms per unit edge length. Each hops in a given direction at the rate D/a², as follows from D = Γa²/4 with four equally likely directions. If the hop over the edge must overcome an additional barrier E, its rate is reduced by exp(−E/k_B T), and

k = (D/a) exp(−E/k_B T).

Equation (9) then contains D/(kλ) = (a/λ) exp(E/k_B T). The small ratio a/λ protects the absorbing-edge condition: an adatom turned back at the edge is likely to try again many times before it desorbs. For E = 0.2 eV the current is 0.995 J₀, and for 0.4 eV it is 0.94 J₀. A model with 2500 discrete sites along the facet agreed with (9) to within one part in a thousand for barriers of 0, 0.2 and 0.4 eV. The position of the edge is itself uncertain by half a hop length in that comparison.

**Stage 5: a mask that does not reflect**

Now let the mask absorb adatoms as strongly as the top edge does. Both ends have n = 0, so the density is symmetric about the middle of the facet, where its slope must vanish. Each half is then a facet of length s/2 with a reflecting foot. The current over the top edge is

J = F λ tanh(S/2).   (10)

On a short facet this is half of J₀, because the two exits share the arrivals equally. On a long facet it approaches J₀, because adatoms near the top edge do not reach the foot. Numerical solutions with two absorbing ends agreed with (10) to within one part in 10⁵ for S = 0.1, 0.5, 1, 2 and 5. In the example the ratio is 0.63. The reflecting mask is therefore a substantial assumption at this length.

A mask can also supply adatoms. If a current J_m enters at the foot, then −D n′(0) = J_m. In the integration by parts of stage 3, the lower limit now contributes −D p(0) n′(0) = p(0) J_m. The edge current increases by J_m/cosh S, which is 0.58 J_m here.

The current from a facet with a reflecting mask and an absorbing edge is F λ tanh(s/λ), and it has been corrected for an edge that holds adatoms and for a mask that absorbs or supplies them. What remains is to examine a real top surface, a moving edge, shading, slow incorporation, temperature and adatoms that meet, and to set the model beside a real ridge.
